# Anisotropic displacement tensors from a phonon mesh in oblique cells: a program that tests the result

```python
"""Anisotropic displacement tensors from a phonon mesh, and their conventions.

Result under test: for a harmonic crystal at T > 0,
    U = U_n + kT*K/n + O(n^-3),
where U_n is the n*n*n mesh average without the three zero modes at Gamma and
K = lim [integral C^-1(x) d3x - sum' C^-1(m)] is the same for every atom.
C(x) is the long-wave acoustic stiffness (N/m), quadratic in the fractional
wavevector x. At T = 0 the error of U_n is O(n^-2).
Conventions: A = matrix with columns a, b, c; reciprocal vectors without 2 pi;
U* = A^-1 U A^-T, beta = 2 pi^2 U*, U_cif = U*_ij/(a*_i a*_j), Ueq = tr(U)/3.
All internal quantities are in SI units.
"""
import itertools
import numpy as np
from scipy.constants import hbar, k as kB, atomic_mass, pi

PM = 1e-12
PM2 = 1e-24


def cell_matrix(cell):
    a, b, c, al, be, ga = cell
    ca, cb, cg = np.cos(np.radians([al, be, ga]))
    sg = np.sin(np.radians(ga))
    cy = (ca - cb * cg) / sg
    return np.array([[a, b * cg, c * cb],
                     [0.0, b * sg, c * cy],
                     [0.0, 0.0, c * np.sqrt(1 - cb**2 - cy**2)]])


# ---------------------------------------------------------------- model
cell = (500 * PM, 550 * PM, 600 * PM, 80.0, 105.0, 110.0)
A = cell_matrix(cell)
A_inv = np.linalg.inv(A)
masses = np.array([40.0, 80.0]) * atomic_mass
sites = np.array([[0.0, 0.0, 0.0], [0.45, 0.52, 0.55]])
spring0, length0, power, cutoff = 20.0, 400 * PM, 6, 800 * PM
T_room = 300.0

bonds = []          # (atom, other atom, lattice shift, 3x3 stiffness)
separations = []    # fractional separation of each bond
coupling = []       # 6x6 force-constant matrix of each bond
onsite = np.zeros((6, 6))
for p, r in itertools.product(range(2), range(2)):
    for shift in itertools.product(range(-4, 5), repeat=3):
        frac = np.array(shift) + sites[r] - sites[p]
        vec = A @ frac
        dist = np.linalg.norm(vec)
        if 1e-3 * PM < dist < cutoff:
            stiff = (spring0 * (length0 / dist)**power
                     * np.outer(vec, vec) / dist**2)
            block = np.zeros((6, 6))
            block[3*p:3*p+3, 3*r:3*r+3] = -stiff
            onsite[3*p:3*p+3, 3*p:3*p+3] += stiff
            bonds.append((p, r, np.array(shift), stiff))
            separations.append(frac)
            coupling.append(block)
separations = np.array(separations)
coupling = np.array(coupling)
root_mass = np.sqrt(np.repeat(masses, 3))


def force_matrix(x):
    phase = np.exp(2j * pi * (x @ separations.T))
    return onsite + (phase @ coupling.reshape(-1, 36)).reshape(-1, 6, 6)


def variance_factor(omega, T):
    """Mass times mean-square displacement of one oscillator."""
    if T == 0:
        return hbar / (2 * omega)
    return hbar / (2 * omega) / np.tanh(hbar * omega / (2 * kB * T))


def displacement_tensors(x, weight, T):
    """Weighted phonon sum; the three zero modes at x = 0 are left out."""
    dyn = force_matrix(x) / np.outer(root_mass, root_mass)
    omega2, modes = np.linalg.eigh(dyn)
    gamma = np.all(x == 0, axis=1)
    omega2[gamma, :3] = 1e26          # placeholder, removed just below
    assert omega2.min() > 0
    factor = variance_factor(np.sqrt(omega2), T)
    factor[gamma, :3] = 0.0
    scaled = modes * np.sqrt(weight[:, None] * factor)[:, None, :]
    out = []
    for p in range(2):
        s = scaled[:, 3*p:3*p+3, :].transpose(1, 0, 2).reshape(3, -1)
        out.append((s @ s.conj().T).real / masses[p])
    return np.array(out)


def mesh_tensors(n, T, offset=0.0):
    m = np.array(list(itertools.product(range(n), repeat=3)), float)
    return displacement_tensors((m + offset) / n, np.full(n**3, n**-3.0), T)


def pyramid_tensors(n_face, n_ray, T):
    """Zone integral over pyramids with apex at Gamma."""
    g, wg = np.polynomial.legendre.leggauss(n_face)
    t, wt = np.polynomial.legendre.leggauss(n_ray)
    t, wt = (t + 1) / 2, wt / 2
    tt, u, v = [z.ravel() for z in np.meshgrid(t, g, g, indexing="ij")]
    w = np.einsum("i,j,k->ijk", wt, wg, wg).ravel() * tt**2 / 8 * 2
    base = np.stack([tt, tt * u, tt * v], axis=1) / 2
    x = np.concatenate([np.roll(base, s, axis=1) for s in range(3)])
    return displacement_tensors(x, np.tile(w, 3), T)


def rel(a, b):
    return np.linalg.norm(a - b) / np.linalg.norm(b)


# ------------------------------------------ oscillator and supercell tests
w_test = 2e13
levels = np.arange(600)
boltz = np.exp(-hbar * w_test * levels / (kB * T_room))
level_sum = np.sum((levels + 0.5) * hbar / w_test * boltz) / boltz.sum()
assert abs(level_sum / variance_factor(w_test, T_room) - 1) < 1e-10

L = 3
size = 6 * L**3


def first_index(cell_index, atom):
    i, j, k = np.mod(cell_index, L)
    return 6 * ((i * L + j) * L + k) + 3 * atom


big = np.zeros((size, size))
for c in itertools.product(range(L), repeat=3):
    for p, r, shift, stiff in bonds:
        i, j = first_index(c, p), first_index(np.array(c) + shift, r)
        big[i:i+3, i:i+3] += stiff
        big[i:i+3, j:j+3] -= stiff
big_root = np.tile(root_mass, L**3)
w2, vec = np.linalg.eigh(big / np.outer(big_root, big_root))
assert np.max(np.abs(w2[:3])) < 1e-9 * w2[-1] and w2[3] > 1e-4 * w2[-1]
cov = (vec[:, 3:] * variance_factor(np.sqrt(w2[3:]), T_room)) @ vec[:, 3:].T
cov /= np.outer(big_root, big_root)
supercell = np.array([cov[0:3, 0:3], cov[3:6, 3:6]])
assert rel(mesh_tensors(L, T_room), supercell) < 1e-8

# -------------------------------------------------- acoustic stiffness C(x)
rigid = np.vstack([np.eye(3), np.eye(3)])
phi0 = onsite + coupling.sum(axis=0)
assert np.linalg.norm(phi0 @ rigid) < 1e-10 * np.linalg.norm(phi0)
phi0_pinv = np.linalg.pinv(phi0, rcond=1e-10)
direct = -2 * pi**2 * np.einsum("bk,bl,bij->klij", separations, separations,
                                rigid.T @ coupling @ rigid)
internal = 2 * pi * np.einsum("bk,bij->kij", separations, coupling @ rigid)
relax = np.einsum("kai,ab,lbj->klij", internal, phi0_pinv, internal)
stiffness = (direct - relax).reshape(9, 9)


def inverse_stiffness(x):
    xx = np.einsum("qk,ql->qkl", x, x).reshape(-1, 9)
    c = (xx @ stiffness).reshape(-1, 3, 3)
    return np.linalg.inv((c + c.transpose(0, 2, 1)) / 2)


direction = np.array([[0.3, -0.7, 0.5]])
small = 1e-3
full_inverse = np.linalg.inv(force_matrix(small * direction))[0].real * small**2
for p in range(2):
    assert rel(full_inverse[3*p:3*p+3, 3*p:3*p+3],
               inverse_stiffness(direction)[0]) < 1e-3


def sphere(n):
    z, wz = np.polynomial.legendre.leggauss(n)
    phi = 2 * pi * np.arange(2 * n) / (2 * n)
    zz, ph = np.meshgrid(z, phi, indexing="ij")
    s = np.sqrt(1 - zz**2)
    pts = np.stack([s * np.cos(ph), s * np.sin(ph), zz], -1).reshape(-1, 3)
    return pts, np.repeat(wz, 2 * n) * pi / n


def gamma_constant(eta):
    """Integral minus punctured lattice sum, window flat at the origin."""
    reach = int(np.ceil(np.sqrt(50 / eta)))
    axis = np.arange(-reach, reach + 1.0)
    m = np.stack(np.meshgrid(axis, axis, axis, indexing="ij"), -1).reshape(-1, 3)
    m = m[np.any(m != 0, axis=1)]
    y = eta * np.sum(m**2, axis=1)
    window = np.exp(-y) * (1 + y + y**2 / 2 + y**3 / 6)
    lattice = np.einsum("q,qij->ij", window, inverse_stiffness(m))
    pts, w = sphere(60)
    angular = np.einsum("q,qij->ij", w, inverse_stiffness(pts))
    radial = 0.5 * np.sqrt(pi / eta) * (1 + 1/2 + 3/8 + 5/16)
    return radial * angular - lattice


K = gamma_constant(0.06)
assert rel(gamma_constant(0.12), K) < 1e-3

g, wg = np.polynomial.legendre.leggauss(40)
u, v = [z.ravel() for z in np.meshgrid(g, g, indexing="ij")]
face = np.stack([np.ones_like(u), u, v], axis=1)
K_cell = sum(np.einsum("q,qij->ij", np.outer(wg, wg).ravel(),
                       inverse_stiffness(np.roll(face, s, axis=1)))
             for s in range(3))
assert rel(K_cell, K) > 0.02          # Gamma cell alone is not enough

# ------------------------------------------------------ mesh convergence
U = pyramid_tensors(32, 15, T_room)
assert rel(pyramid_tensors(24, 12, T_room), U) < 1e-5
U_zero = pyramid_tensors(32, 15, 0)
raw = {n: mesh_tensors(n, T_room) for n in (12, 24)}
fixed = {n: raw[n] + kB * T_room * K / n for n in raw}
shifted = {n: mesh_tensors(n, T_room, 0.5) for n in raw}
cold = {n: mesh_tensors(n, 0) for n in raw}
richardson = 2 * raw[24] - raw[12]


def order(data, target):
    return np.log2(np.linalg.norm(data[12] - target)
                   / np.linalg.norm(data[24] - target))


orders = [order(raw, U), order(shifted, U), order(fixed, U),
          order(cold, U_zero)]
assert abs(orders[0] - 1) < 0.1
assert abs(orders[1] - 1) < 0.15
assert abs(orders[2] - 3) < 0.4
assert abs(orders[3] - 2) < 0.2
for p in range(2):                    # same missing tensor for both masses
    assert rel(24 * (U[p] - raw[24][p]), kB * T_room * K) < 0.02
assert rel(richardson, U) < 2e-3

# --------------------------------- spurious term from a residual frequency
residual = 2 * pi * 0.05e12
dyn0 = phi0 / np.outer(root_mass, root_mass) + residual**2 * np.eye(6)
w2, vec = np.linalg.eigh(dyn0)
spurious = kB * T_room / (12**3 * masses.sum() * residual**2)
for p in range(2):
    part = vec[3*p:3*p+3, :3]
    term = (part * variance_factor(np.sqrt(w2[:3]), T_room)) @ part.T
    assert rel(term / masses[p] / 12**3, spurious * np.eye(3)) < 1e-3


# ------------------------------------------------------------ conventions
def to_star(tensor, matrix):
    inv = np.linalg.inv(matrix)
    return inv @ tensor @ inv.T


def to_cif(tensor, matrix):
    lengths = np.linalg.norm(np.linalg.inv(matrix), axis=1)
    return to_star(tensor, matrix) / np.outer(lengths, lengths)


def reciprocal_lengths(c):
    """From edges and angles only."""
    ang = np.radians(c[3:])
    cs = np.cos(ang)
    vol = c[0]*c[1]*c[2] * np.sqrt(1 - np.sum(cs**2) + 2 * np.prod(cs))
    return np.array([c[1]*c[2], c[0]*c[2], c[0]*c[1]]) * np.sin(ang) / vol


def ueq_from_cif(t, c):
    s = np.array(c[:3]) * reciprocal_lengths(c)
    ca, cb, cg = np.cos(np.radians(c[3:]))
    return (t[0, 0]*s[0]**2 + t[1, 1]*s[1]**2 + t[2, 2]*s[2]**2
            + 2*t[0, 1]*s[0]*s[1]*cg + 2*t[0, 2]*s[0]*s[2]*cb
            + 2*t[1, 2]*s[1]*s[2]*ca) / 3


star = np.array([to_star(t, A) for t in U])
beta = 2 * pi**2 * star
cif = np.array([to_cif(t, A) for t in U])
ueq = np.array([ueq_from_cif(t, cell) for t in cif])
pts, w = sphere(12)
for p in range(2):
    mean = np.einsum("q,qi,ij,qj->", w, pts, U[p], pts) / (4 * pi)
    assert abs(ueq[p] / mean - 1) < 1e-10

# Debye-Waller factor by direct averaging over Gaussian displacements
hkl = np.array([2, -1, 3])
z, wz = np.polynomial.hermite_e.hermegauss(24)
xi = np.array(list(itertools.product(z, repeat=3)))
wxi = np.einsum("i,j,k->ijk", wz, wz, wz).ravel() / (2 * pi)**1.5
rl = reciprocal_lengths(cell)
dw = []
for p in range(2):
    moves = xi @ np.linalg.cholesky(U[p]).T
    average = np.sum(wxi * np.cos(2 * pi * (moves @ A_inv.T) @ hkl))
    h = hkl * rl
    from_cif = np.exp(-2 * pi**2 * (h @ cif[p] @ h))
    from_beta = np.exp(-hkl @ beta[p] @ hkl)
    assert abs(average - from_cif) < 1e-9 and abs(average - from_beta) < 1e-9
    dw.append(average)

# special cells, isotropic tensor, frame independence, motion along a
mono = (500 * PM, 550 * PM, 600 * PM, 90.0, 105.0, 90.0)
t = to_cif(U[0], cell_matrix(mono))
cb, sb = np.cos(np.radians(105)), np.sin(np.radians(105))
formula = (t[1, 1] + (t[0, 0] + t[2, 2] + 2*t[0, 2]*cb) / sb**2) / 3
assert abs(formula / (np.trace(U[0]) / 3) - 1) < 1e-10
hexa = (500 * PM, 500 * PM, 600 * PM, 90.0, 90.0, 120.0)
t = to_cif(U[0], cell_matrix(hexa))
formula = (t[2, 2] + 4/3 * (t[0, 0] + t[1, 1] - t[0, 1])) / 3
assert abs(formula / (np.trace(U[0]) / 3) - 1) < 1e-10

ca, cb, cg = np.cos(np.radians(cell[3:]))
sa, sb = np.sin(np.radians(cell[3:5]))
cos_gamma_star = (ca * cb - cg) / (sa * sb)
iso = to_cif(np.eye(3), A)
assert np.allclose(np.diag(iso), 1) and abs(iso[0, 1] - cos_gamma_star) < 1e-12
turn = np.linalg.qr(np.array([[1., 2, 0], [0, 1, 3], [2, 0, 1]]))[0]
assert rel(to_cif(turn @ U[0] @ turn.T, turn @ A), cif[0]) < 1e-10
unit_a = A[:, 0] / np.linalg.norm(A[:, 0])
along_a = to_cif(np.outer(unit_a, unit_a), A)
plain_ratio = np.trace(along_a)       # plain mean divided by true Ueq
assert abs(plain_ratio - 1 / (cell[0] * rl[0])**2) < 1e-12
assert abs(ueq_from_cif(along_a, cell) - 1/3) < 1e-12


# ---------------------------------------------------------------- output
def six(t, scale, digits):
    idx = [(0, 0), (1, 1), (2, 2), (0, 1), (0, 2), (1, 2)]
    return " ".join(f"{t[i] / scale:.{digits}f}" for i in idx)


def iso_pair(t):
    return " ".join(f"{np.trace(x) / 3 / PM2:.3f}" for x in t)


print("edges a b c (pm):", *[f"{x / PM:.0f}" for x in cell[:3]])
print("angles alpha beta gamma (deg):", *[f"{x:.0f}" for x in cell[3:]])
print("masses A B (u):", *[f"{x / atomic_mass:.0f}" for x in masses])
print("fractional site of B:", *sites[1])
print(f"spring {spring0:.0f} N/m at {length0 / PM:.0f} pm, power {power},"
      f" cutoff {cutoff / PM:.0f} pm")
print("neighbours of A, B:", *[sum(b[0] == p for b in bonds) for p in (0, 1)])
print(f"cell volume (1e6 pm^3): {np.linalg.det(A) / 1e-30:.3f}")
print("a* b* c* (1/nm):", *[f"{x * 1e-9:.4f}" for x in rl])
print(f"temperature (K): {T_room:.0f}")
print("tensor order: 11 22 33 12 13 23; x along a, b in xy plane")
print("Ueq for A, B (pm^2) at 300 K:")
for n in (12, 24):
    print(f" n={n} zero modes dropped:", iso_pair(raw[n]))
    print(f" n={n} half-shifted mesh:", iso_pair(shifted[n]))
    print(f" n={n} with Gamma correction:", iso_pair(fixed[n]))
print(" Richardson from 12 and 24:", iso_pair(richardson))
print(" pyramid integral:", iso_pair(U))
print("kT*K (pm^2):", six(kB * T_room * K, PM2, 2))
print(f"trace ratio Gamma-cell integral / K: {np.trace(K_cell)/np.trace(K):.4f}")
print("observed error orders, n=12 to 24:")
print(f" dropped {orders[0]:.3f}, shifted {orders[1]:.3f},"
      f" corrected {orders[2]:.3f}, T=0 {orders[3]:.3f}")
print(f"spurious U, 0.05 THz kept at Gamma, n=12 (pm^2): {spurious / PM2:.2f}")
print("Ueq at T=0 for A, B (pm^2):", iso_pair(U_zero))
for p, name in enumerate("AB"):
    print(f"{name} Cartesian U (pm^2):", six(U[p], PM2, 2))
    print(f"{name} U* (1e-4):", six(star[p], 1e-4, 4))
    print(f"{name} beta (1e-3):", six(beta[p], 1e-3, 4))
    print(f"{name} CIF U (pm^2):", six(cif[p], PM2, 2))
    print(f"{name} Ueq: {ueq[p] / PM2:.3f} pm^2 = {ueq[p] / 1e-20:.6f} angstrom^2")
    print(f"{name} plain mean of CIF diagonal (pm^2): "
          f"{np.trace(cif[p]) / 3 / PM2:.3f}")
    print(f"{name} Debye-Waller amplitude factor, hkl = 2 -1 3: {dw[p]:.5f}")
print(f"cos(gamma*): {cos_gamma_star:.5f}")
print(f"plain mean / true Ueq for motion along a only: {plain_ratio:.4f}")
print("finished without a failed check")
```

It prints:

```
edges a b c (pm): 500 550 600
angles alpha beta gamma (deg): 80 105 110
masses A B (u): 40 80
fractional site of B: 0.45 0.52 0.55
spring 20 N/m at 400 pm, power 6, cutoff 800 pm
neighbours of A, B: 23 23
cell volume (1e6 pm^3): 149.106
a* b* c* (1/nm): 2.1796 1.9434 1.7331
temperature (K): 300
tensor order: 11 22 33 12 13 23; x along a, b in xy plane
Ueq for A, B (pm^2) at 300 K:
 n=12 zero modes dropped: 203.123 201.420
 n=12 half-shifted mesh: 208.025 206.356
 n=12 with Gamma correction: 215.390 213.688
 n=24 zero modes dropped: 209.244 207.571
 n=24 half-shifted mesh: 211.708 210.038
 n=24 with Gamma correction: 215.378 213.705
 Richardson from 12 and 24: 215.366 213.721
 pyramid integral: 215.376 213.707
kT*K (pm^2): 140.62 153.61 147.41 -2.58 -3.66 1.12
trace ratio Gamma-cell integral / K: 0.8222
observed error orders, n=12 to 24:
 dropped 1.000, shifted 1.003, corrected 2.997, T=0 1.999
spurious U, 0.05 THz kept at Gamma, n=12 (pm^2): 121.88
Ueq at T=0 for A, B (pm^2): 40.056 29.442
A Cartesian U (pm^2): 225.96 216.33 203.84 -12.75 -7.12 0.76
A U* (1e-4): 10.1345 8.1611 6.1226 2.4106 1.4222 -0.6185
A beta (1e-3): 20.0048 16.1094 12.0856 4.7584 2.8074 -1.2209
A CIF U (pm^2): 213.34 216.08 203.84 56.91 37.65 -18.36
A Ueq: 215.376 pm^2 = 0.021538 angstrom^2
A plain mean of CIF diagonal (pm^2): 211.084
A Debye-Waller amplitude factor, hkl = 2 -1 3: 0.79702
B Cartesian U (pm^2): 224.29 214.66 202.17 -12.75 -7.12 0.76
B U* (1e-4): 10.0552 8.0981 6.0725 2.3887 1.4087 -0.6132
B beta (1e-3): 19.8482 15.9849 11.9867 4.7150 2.7806 -1.2104
B CIF U (pm^2): 211.67 214.41 202.17 56.39 37.29 -18.21
B Ueq: 213.707 pm^2 = 0.021371 angstrom^2
B plain mean of CIF diagonal (pm^2): 209.416
B Debye-Waller amplitude factor, hkl = 2 -1 3: 0.79849
cos(gamma*): 0.31230
plain mean / true Ueq for motion along a only: 0.8420
finished without a failed check
```
